# Anisotropy of a Druyvesteyn electron distribution at its mean energy: a numerical check

```python
"""
Result under test: for electrons in a uniform field, colliding elastically with
cold atoms at constant cross section, f = f0 + f1*cos(theta) has
    f1/f0 at the mean energy = 2*sqrt(3)*Gamma(5/4)/Gamma(3/4)*sqrt(m/M).
m, M: electron and atom mass; theta: angle from the drift direction;
e0: energy scale in f0 = exp(-(energy/e0)^2); path: mean free path.
Energies in eV, cross sections in 1e-16 cm^2 in the energy-flux solver.
The solver balances field heating, elastic recoil and excitation on an energy grid.
The Monte Carlo simulation follows single electrons without angular expansion.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma

mass_ratio = sc.m_e / (39.948 * sc.atomic_mass)      # m/M for argon
mean_x = gamma(1.25) / gamma(0.75)                   # mean energy / e0
coefficient = 2 * np.sqrt(3) * mean_x

# Mean energy and drift moment by quadrature from the distribution itself
norm = quad(lambda x: np.sqrt(x) * np.exp(-x * x), 0, 12)[0]
mean_quad = quad(lambda x: x**1.5 * np.exp(-x * x), 0, 12)[0] / norm
moment_32 = quad(lambda x: x**2 * np.exp(-x * x), 0, 12)[0] / norm
assert abs(mean_quad - mean_x) < 1e-7


def monte_carlo(atom_mass, seed, electrons=6000):
    """Units: electron mass, free path and force all equal to 1.
    Tentative collisions occur at a constant rate; sampling just before
    each of them gives a time average."""
    rng = np.random.default_rng(seed)
    e0 = np.sqrt(atom_mass / 3)
    max_speed = np.sqrt(2 * 3.5 * e0)
    burn = int(6.5 * atom_mass) + 200
    samples = 2500
    c = rng.uniform(-1, 1, electrons)
    vz = np.sqrt(2 * e0) * c
    vp = np.sqrt(2 * e0) * np.sqrt(1 - c * c)
    target = mean_x * e0
    energy_sum = drift_sum = cos_sum = p2_sum = 0.0
    count = 0
    for step in range(burn + samples):
        vz = vz + rng.exponential(1 / max_speed, electrons)
        speed = np.sqrt(vz * vz + vp * vp)
        if step >= burn:
            energy = 0.5 * speed**2
            energy_sum += energy.mean()
            drift_sum += vz.mean()
            near = np.abs(energy / target - 1) < 0.2
            cosine = vz[near] / speed[near]
            cos_sum += cosine.sum()
            p2_sum += (1.5 * cosine**2 - 0.5).sum()
            count += cosine.size
        hit = rng.random(electrons) * max_speed < speed
        c = rng.uniform(-1, 1, electrons)
        azimuth = rng.uniform(0, 2 * np.pi, electrons)
        kick = atom_mass * speed
        side = kick * np.sqrt(1 - c * c)
        new_z = (vz + kick * c) / (1 + atom_mass)
        new_p2 = vp**2 + side**2 + 2 * vp * side * np.cos(azimuth)
        new_p = np.sqrt(np.maximum(new_p2, 0)) / (1 + atom_mass)
        vz = np.where(hit, new_z, vz)
        vp = np.where(hit, new_p, vp)
    return (energy_sum / samples, drift_sum / samples,
            3 * cos_sum / count, 5 * p2_sum / count)


mc_rows = []
for atom_mass, seed in ((100, 11), (400, 12)):
    energy, drift, ratio, second = monte_carlo(atom_mass, seed)
    e0_mc = np.sqrt(atom_mass / 3)
    r_theory = coefficient / np.sqrt(atom_mass)
    drift_theory = np.sqrt(2 * e0_mc) * (2 / e0_mc) * moment_32 / 3
    f2_theory = 2 / 3 * r_theory * (r_theory - 1 / (2 * mean_x * e0_mc))
    # Tolerances: sampling noise plus corrections of order m/M
    assert abs(energy / (mean_x * e0_mc) - 1) < 0.04
    assert abs(drift / drift_theory - 1) < 0.05
    assert abs(ratio / r_theory - 1) < 0.06
    assert abs(second - f2_theory) < 0.010
    mc_rows.append((atom_mass, energy, mean_x * e0_mc, ratio, r_theory,
                    second, f2_theory))
assert mc_rows[0][5] > 0.010      # second harmonic is seen, not just noise

step_ev = 0.01
threshold = 11.5                  # rough argon excitation threshold, eV
loss = 2 * mass_ratio


def solve_flux(field, sigma, excitation_slope=0.0, kT=0.0, top=14.0):
    """Zero net energy flux, integrated downward from the top energy.
    field = E/N in V * 1e-16 cm^2. Returns mean energy, f1/f0 there,
    heating power, elastic loss and excitation loss (common units)."""
    h = step_ev
    n = int(round(top / h))
    shift = int(round(threshold / h))
    e = np.arange(n + 1) * h
    e[0] = 1e-9
    s = sigma(e)
    q = e * excitation_slope * np.clip(e - threshold, 0, None)
    spread = field**2 + 3 * loss * e * s**2 * kT
    a = (3 * loss * e * s**2 / spread).tolist()
    b = (3 * s / (e * spread)).tolist()
    ql = q.tolist()
    f = [0.0] * (n + 1)
    above = [0.0] * (n + 1)       # excitation rate integrated above energy
    f[n] = 1e-200
    g = a[n] * f[n]
    for i in range(n - 1, -1, -1):
        far = above[i + shift] if i + shift <= n else 0.0
        known = above[i + 1] + h / 2 * ql[i + 1] * f[i + 1]
        top_part = f[i + 1] + h / 2 * (g + b[i] * (known - far))
        f[i] = top_part / (1 - h / 2 * a[i] - h * h / 4 * b[i] * ql[i])
        above[i] = known + h / 2 * ql[i] * f[i]
        g = a[i] * f[i] + b[i] * (above[i] - far)
    f = np.array(f)
    f = f / f[n // 20]
    mean = trapezoid(e**1.5 * f, e) / trapezoid(np.sqrt(e) * f, e)
    slope = np.gradient(f, e)
    ratio = np.interp(mean, e, -field / s * slope / f)
    heat = trapezoid(-field**2 / 3 * e / s * slope, e)
    elastic = trapezoid(loss * e**2 * s * f, e)
    excitation = threshold * trapezoid(q * f, e)
    return mean, ratio, heat, elastic, excitation


def power_law_coefficient(s):
    p = 2 + 2 * s
    x = gamma(2.5 / p) / gamma(1.5 / p)
    return np.sqrt(6 * p * x**p)


# Worked example
pressure_torr, gas_T, E = 1.0, 300.0, 0.3            # Torr, K, V/cm
sigma_const = 5.0                                    # 1e-16 cm^2, rough
sigma_rise = 1.3                                     # 1e-16 cm^2 per eV, rough
excitation_slope = 0.07                              # 1e-16 cm^2 per eV, rough
density = pressure_torr * sc.torr / (sc.k * gas_T) * 1e-6       # cm^-3
path = 1 / (density * sigma_const * 1e-16)           # cm
gain = E * path                                      # eV per free path
e0 = gain / np.sqrt(3 * mass_ratio)
mean_energy = mean_x * e0
anisotropy = coefficient * np.sqrt(mass_ratio)
v0 = np.sqrt(2 * e0 * sc.e / sc.m_e) * 100           # cm/s
drift = v0 * (2 * gain / e0) * moment_32 / 3
f2_ratio = 2 / 3 * anisotropy * (anisotropy - gain / (2 * mean_energy))
field = E / (density * 1e-16)


def flat(e):
    return sigma_const + 0 * e


def rising(e):
    return sigma_rise * e


base = solve_flux(field, flat)
assert abs(base[0] / mean_energy - 1) < 2e-3
assert abs(base[1] / anisotropy - 1) < 3e-3
doubled = solve_flux(2 * field, flat, top=28.0)      # independence of field
assert abs(doubled[1] / anisotropy - 1) < 3e-3

rise = solve_flux(field, rising, top=12.0)
assert abs(rise[1] / np.sqrt(mass_ratio) / power_law_coefficient(1) - 1) < 5e-3
const_rate = solve_flux(field, lambda e: 10 / np.sqrt(e), top=25.0)
assert abs(const_rate[1] / np.sqrt(mass_ratio)
           / power_law_coefficient(-0.5) - 1) < 5e-3

kT_gas = sc.k * gas_T / sc.e
warm = solve_flux(field, flat, kT=kT_gas)
weak = solve_flux(field, flat, excitation_slope, top=20.0)
strong = solve_flux(10 * field, flat, excitation_slope, top=30.0)
for run in (weak, strong):
    assert abs(run[2] / (run[3] + run[4]) - 1) < 0.01
assert strong[1] > 1.5 * anisotropy                  # excitation raises f1/f0


def excitation_share(E_try):
    run = solve_flux(E_try / (density * 1e-16), flat, excitation_slope, top=20.0)
    return run[4] / (run[3] + run[4])


half_field = brentq(lambda x: excitation_share(x) - 0.5, 0.3, 1.5, xtol=1e-3)


# Maxwellian limit: temperature from power balance by quadrature
def maxwell_balance(T):
    heat = quad(lambda e: gain**2 / 3 * e / T * np.exp(-e / T), 0, 50 * T)[0]
    cool = quad(lambda e: loss * e**2 * np.exp(-e / T), 0, 50 * T)[0]
    return heat / cool - 1


T_maxwell = brentq(maxwell_balance, 0.1, 20)
maxwell_ratio = gain / T_maxwell
assert abs(maxwell_ratio / np.sqrt(12 * mass_ratio) - 1) < 1e-5

v_mean = np.sqrt(2 * mean_energy * sc.e / sc.m_e)    # m/s at mean energy
elastic_rate = loss * v_mean / (path * 0.01)


def coulomb_rate(n_cm3):
    n = n_cm3 * 1e6
    debye = np.sqrt(sc.epsilon_0 * (2 / 3) * mean_energy / (n * sc.e))
    log_term = np.log(12 * np.pi * n * debye**3)
    return (n * sc.e**4 * log_term
            / (4 * np.pi * sc.epsilon_0**2 * sc.m_e**2 * v_mean**3))


equal_density = 10**brentq(
    lambda y: np.log(coulomb_rate(10**y) / elastic_rate), 6, 12)

print(f"Mean energy / e0: {mean_x:.4f}")
print(f"Coefficient of sqrt(m/M): {coefficient:.4f}")
print(f"Argon M/m: {1/mass_ratio:.0f}; sqrt(m/M): {np.sqrt(mass_ratio):.6f}")
print(f"f1/f0 at mean energy, argon mass, constant cross section: {anisotropy:.5f} = {100*anisotropy:.3f} %")
print("Monte Carlo, model atoms (energy unit: force times free path)")
for row in mc_rows:
    print(f" M/m={row[0]}: mean energy {row[1]:.3f}, theory {row[2]:.3f}")
    print(f"   f1/f0 {row[3]:.4f}, theory {row[4]:.4f}")
    print(f"   f2/f0 {row[5]:.4f}, theory {row[6]:.4f}")
print(f"Example: p={pressure_torr} Torr, T={gas_T} K, E={E} V/cm")
print(f"Rough constant cross section: {sigma_const*1e-16:.1e} cm^2")
print(f"Gas density: {density:.3e} cm^-3")
print(f"Reduced field: {E/density*1e17:.3f} Td")
print(f"Mean free path: {path:.4f} cm")
print(f"Energy gain per free path eE*path: {gain:.5f} eV")
print(f"Energy scale e0: {e0:.3f} eV")
print(f"Mean energy: {mean_energy:.3f} eV")
print(f"Mean cosine at mean energy: {anisotropy/3:.5f}")
print(f"Forward-moving fraction there: {0.5+anisotropy/4:.5f}")
print(f"Drift velocity: {drift:.3e} cm/s")
print(f"Speed at mean energy: {v_mean*100:.3e} cm/s")
print(f"Second harmonic f2/f0 at mean energy: {f2_ratio:.2e}")
print(f"Energy-flux solver, same model: f1/f0 = {100*base[1]:.3f} %")
print(f"Same at twice the field: {100*doubled[1]:.3f} %")
print(f"Coefficient, constant collision rate: {power_law_coefficient(-0.5):.3f}")
print(f"Coefficient, cross section ~ energy: {power_law_coefficient(1):.3f}")
print(f"Rough rising cross section: {sigma_rise*1e-16:.1e} cm^2 per eV")
print(f"  mean energy {rise[0]:.3f} eV, f1/f0 {100*rise[1]:.3f} %")
print(f"Gas at {gas_T} K (kT={kT_gas:.4f} eV): mean {warm[0]:.3f} eV,"
      f" f1/f0 {100*warm[1]:.3f} %")
print(f"Rough excitation, constant elastic cross section: threshold {threshold} eV, slope"
      f" {excitation_slope*1e-16:.1e} cm^2 per eV")
for label, run in ((E, weak), (10 * E, strong)):
    print(f"  E={label:.1f} V/cm: mean {run[0]:.3f} eV, f1/f0 {100*run[1]:.3f} %,"
          f" power share {run[4]/(run[3]+run[4]):.2e}")
print(f"Field where excitation takes half the power, constant elastic cross section: {half_field:.2f} V/cm")
print(f"Maxwellian limit without excitation: T={T_maxwell:.3f} eV, f1/f0 {100*maxwell_ratio:.3f} %,"
      f" coefficient {maxwell_ratio/np.sqrt(mass_ratio):.3f}")
print(f"Elastic energy-loss rate at mean energy: {elastic_rate:.2e} 1/s")
for n_e in (1e8, 1e10):
    print(f"Electron-electron rate / that rate at {n_e:.0e} cm^-3:"
          f" {coulomb_rate(n_e)/elastic_rate:.3f}")
print(f"Electron density where the two are equal: {equal_density:.1e} cm^-3")
print(f"Distance over which eE supplies the mean energy: {mean_energy/E:.2f} cm")
print("ALL CHECKS PASSED")
```

Output:

```
Mean energy / e0: 0.7397
Coefficient of sqrt(m/M): 2.5623
Argon M/m: 72821; sqrt(m/M): 0.003706
f1/f0 at mean energy, argon mass, constant cross section: 0.00950 = 0.950 %
Monte Carlo, model atoms (energy unit: force times free path)
 M/m=100: mean energy 4.321, theory 4.270
   f1/f0 0.2550, theory 0.2562
   f2/f0 0.0266, theory 0.0238
 M/m=400: mean energy 8.582, theory 8.541
   f1/f0 0.1263, theory 0.1281
   f2/f0 0.0023, theory 0.0059
Example: p=1.0 Torr, T=300.0 K, E=0.3 V/cm
Rough constant cross section: 5.0e-16 cm^2
Gas density: 3.219e+16 cm^-3
Reduced field: 0.932 Td
Mean free path: 0.0621 cm
Energy gain per free path eE*path: 0.01864 eV
Energy scale e0: 2.904 eV
Mean energy: 2.148 eV
Mean cosine at mean energy: 0.00317
Forward-moving fraction there: 0.50237
Drift velocity: 3.128e+05 cm/s
Speed at mean energy: 8.693e+07 cm/s
Second harmonic f2/f0 at mean energy: 3.26e-05
Energy-flux solver, same model: f1/f0 = 0.950 %
Same at twice the field: 0.950 %
Coefficient, constant collision rate: 3.000
Coefficient, cross section ~ energy: 1.794
Rough rising cross section: 1.3e-16 cm^2 per eV
  mean energy 2.405 eV, f1/f0 0.665 %
Gas at 300.0 K (kT=0.0259 eV): mean 2.170 eV, f1/f0 0.947 %
Rough excitation, constant elastic cross section: threshold 11.5 eV, slope 7.0e-18 cm^2 per eV
  E=0.3 V/cm: mean 2.148 eV, f1/f0 0.950 %, power share 9.94e-06
  E=3.0 V/cm: mean 4.780 eV, f1/f0 3.945 %, power share 9.52e-01
Field where excitation takes half the power, constant elastic cross section: 0.83 V/cm
Maxwellian limit without excitation: T=1.452 eV, f1/f0 1.284 %, coefficient 3.464
Elastic energy-loss rate at mean energy: 3.84e+04 1/s
Electron-electron rate / that rate at 1e+08 cm^-3: 0.047
Electron-electron rate / that rate at 1e+10 cm^-3: 3.989
Electron density where the two are equal: 2.4e+09 cm^-3
Distance over which eE supplies the mean energy: 7.16 cm
ALL CHECKS PASSED
```
